# Why nonorthogonal crystal orbital Hamilton populations depend on the energy zero

## What symmetry already fixes

Let the potential energy of every electron be raised by the same amount $c$ everywhere. No force changes, so at fixed electron number the electronic state cannot change. An integrated crystal orbital Hamilton population (ICOHP) is an energy, linear in the Hamiltonian matrix, with coefficients taken from the state. Its change can therefore come only from the change of that matrix, which is $c$ times the matrix of the unit operator. For atoms $A$ and $B$ this leaves one possible form,

$$\Delta I_{AB}=c\,g_{AB},$$

where $g_{AB}$ is dimensionless and does not depend on $c$. In an orthonormal basis the unit operator has no elements between different functions, so $g_{AB}=0$. In a nonorthogonal basis it has: they are the overlaps. The number $g_{AB}$ turns out to be the overlap population of the bond.

## Definitions

The orbitals are expanded in a fixed set of atom-centred functions $\chi_i$, with $\psi_n=\sum_i C_{in}\chi_i$. The overlap matrix is $S_{ij}=\langle\chi_i|\chi_j\rangle$, and $H_{ij}=\langle\chi_i|\hat H|\chi_j\rangle$ is the matrix of the one-electron (here Kohn–Sham) Hamiltonian. The levels follow from

$$HC_n=E_nSC_n,\qquad C_n^\dagger SC_m=\delta_{nm}.$$

With occupations $f_n$ that include both spins, the density matrix is $P_{ij}=\sum_n f_nC_{in}C_{jn}^*$. The ICOHP and the overlap population of a pair are

$$I_{AB}=2\,\mathrm{Re}\sum_{i\in A,\,j\in B}P_{ij}H_{ij}^*,\qquad O_{AB}=2\,\mathrm{Re}\sum_{i\in A,\,j\in B}P_{ij}S_{ij}^*.$$

The factor 2 counts both orders, $ij$ and $ji$. A convention that counts one order halves both quantities and leaves the argument unchanged. A negative $I_{AB}$ is read as bonding.

## Why the density stays and the bond term moves

The matrix of the constant potential is

$$\langle\chi_i|c|\chi_j\rangle=c\int\chi_i^*\chi_j\,d^3r=c\,S_{ij},$$

so $H$ becomes $H'=H+cS$. Acting on an old eigenvector,

$$H'C_n=HC_n+cSC_n=E_nSC_n+cSC_n=(E_n+c)\,SC_n .$$

The same vector solves the new problem, and its level has moved by $c$. All differences $E_n-E_m$ are unchanged. The order of the levels is unchanged too, so with fixed electron number $N$ the occupations stay, and so do $P$ and the density $n(\mathbf r)=\sum_{ij}P_{ij}\chi_i\chi_j^*$. In a self-consistent calculation $H$ depends on the density. Since the old density reproduces itself under $H'$, it remains a self-consistent solution.

Now insert $H'$ into the bond term, with $P$ fixed and $c$ real:

$$I'_{AB}=2\,\mathrm{Re}\sum_{i\in A,\,j\in B}P_{ij}\,(H_{ij}^*+cS_{ij}^*)=I_{AB}+c\,O_{AB}.$$

This is the whole effect. An element $H_{ij}$ between overlapping functions is not a pure coupling. It also contains the energy of the charge that the two functions share, and that energy is measured from the chosen zero. The bond term moves because shared charge is assigned to the bond. It stays put if $O_{AB}=0$.

Adding $c$ to the diagonal of $H$ alone is a different operation. In an orthonormalized basis with $X=S^{-1/2}$, the addition $c\mathbf 1$ becomes $X(c\mathbf 1)X=cS^{-1}$. This is not a multiple of the unit matrix, so it can mix occupied and empty orbitals. (For two equal orbitals symmetry forbids the mixing, but in general nothing does.)

The result has three conditions:

- **Fixed electron number.** If a reservoir holds the chemical potential while the levels move, electrons flow as soon as a level crosses it, and $P$ changes.
- **A moving energy window.** For an ICOHP over part of the spectrum, the limits must move with the levels. Otherwise levels can enter or leave the window.
- **A uniform potential.** A potential that varies over the molecule polarizes it.

## Where the total goes

The sum of band energies is

$$\sum_nf_nE_n=\sum_nf_n\sum_{ij}C_{in}^*H_{ij}C_{jn}=\sum_{ij}P_{ji}H_{ij}=\mathrm{Tr}(PH).$$

Splitting this trace by atoms gives the on-site terms plus all $I_{AB}$ with $A<B$. The same split of $\mathrm{Tr}(PS)=\sum_nf_n=N$ gives

$$\sum_Aq_A+\sum_{A<B}O_{AB}=N,\qquad q_A=\sum_{i,j\in A}P_{ij}S_{ij}^*,$$

where $q_A$ is the net population of atom $A$. The band energy therefore rises by $cN$: its differences are invariant, but the sum is not. Each atom receives $cq_A$ and each pair $cO_{AB}$. For a neutral system the nuclei, of opposite charge, contribute $-cN$, so the physical total energy does not move. What depends on the zero is the division of the band energy among atoms and bonds.

Differences between bonds are not safe either:

$$\Delta(I_{AB}-I_{CD})=c\,(O_{AB}-O_{CD}).$$

If the two overlap populations differ, the bonds exchange rank at $c=-(I_{AB}-I_{CD})/(O_{AB}-O_{CD})$. Only bonds with equal overlap populations keep their difference.

## The same statement in a crystal

For a crystal, let $H_{ij}^{T}$ couple function $i$ in the home cell to function $j$ in the cell displaced by $\mathbf T$, so that $H_{ij}(\mathbf k)=\sum_Te^{i\mathbf k\cdot\mathbf T}H_{ij}^{T}$, and likewise for $S$. At each $\mathbf k$ the shift gives $H(\mathbf k)+cS(\mathbf k)$, and the eigenvectors stay as before. With $P_{ij}^{T}=\sum_{\mathbf k}w_{\mathbf k}P_{ij}(\mathbf k)e^{-i\mathbf k\cdot\mathbf T}$ and weights $w_{\mathbf k}$ that sum to one, a bond term contains $P_{ij}^{T}(H_{ij}^{T})^*$. It changes by $c\,P_{ij}^{T}(S_{ij}^{T})^*$, again the overlap population times $c$.

A chain with one metal and one ligand orbital per cell shows this. The site energies are $-5$ and $-12$ eV, the alternating couplings $-3$ and $-2$ eV, the overlaps 0.20 and 0.12, and the lower band is full. A shift of 4 eV takes the short-bond ICOHP from $-0.892$ to $-0.654$ eV. The overlap population is 0.0595, and $4\times0.0595=0.238$ eV is the difference. The band energy per cell rises from $-24.176$ to $-16.176$ eV, which is 4 eV for each of two electrons.

The crystal is where the ambiguity cannot be avoided by habit. A molecule has a natural zero, the energy of an electron at rest far away. An infinite crystal has no far away, and its average potential is a convention.

## How large the shift is in a periodic cell

One convention sets the cell average of the electrostatic potential to zero. For a neutral tetrahedral molecule in a cubic cell of edge $L$, the resulting $c$ relative to vacuum can be derived. Let $\rho$ be the total charge density, nuclei of charge $Z_ae$ at $\mathbf R_a$ minus electrons, and $\phi$ the potential of the isolated molecule. Poisson's equation in Fourier space reads $\tilde\phi(\mathbf k)=\tilde\rho(\mathbf k)/(\varepsilon_0k^2)$. For small $k$,

$$\tilde\rho(\mathbf k)=\int\rho\left[1-i\mathbf k\cdot\mathbf r-\tfrac12(\mathbf k\cdot\mathbf r)^2+\dots\right]d^3r .$$

The first term vanishes by neutrality and the second because a tetrahedral molecule has no dipole. In the third, the same symmetry gives $\int\rho\,x_\alpha x_\beta\,d^3r=\tfrac13\delta_{\alpha\beta}\int\rho r^2d^3r$, so $\tilde\rho\to-\tfrac{k^2}{6}\int\rho r^2d^3r$. Hence

$$\int\phi\,d^3r=\tilde\phi(0)=-\frac{1}{6\varepsilon_0}\int\rho r^2\,d^3r=\frac{eQ}{6\varepsilon_0},\qquad Q=\int n\,r^2d^3r-\sum_aZ_aR_a^2 .$$

Summing the potentials of all periodic copies and integrating over one cell equals integrating one copy over all space. The average potential energy of an electron (charge $-e$) is thus $-e^2Q/(6\varepsilon_0L^3)$. Setting this average to zero raises the electron's potential energy by

$$c=\frac{e^2Q}{6\varepsilon_0L^3}.$$

Electrons extend further out than the nuclei when $Q>0$, and then $c>0$. The shift falls as the inverse cell volume. It refers to the full nuclear and electronic charge; pseudopotentials add a constant of their own.

## Titanium tetrachloride

The example is TiCl$_4$ with a Ti–Cl length of 2.17 Å, treated with the PBE functional in the def2-SVP basis, all-electron and nonrelativistic. The calculation gives $Q=41.494$ Å$^2$. With $e/\varepsilon_0=180.95$ V Å and $L=10$ Å,

$$c=\frac{180.95\times41.494}{6\times1000}\ \mathrm{eV}=1.251\ \mathrm{eV}.$$

Evaluating $\tilde\rho/(\varepsilon_0k^2)$ directly from the charge density at a small finite $k$ also gives 1.251 eV.

A second self-consistent calculation of the isolated molecule included this uniform potential. The integrated absolute change of the density was $4\times10^{-10}$ electrons, and every level moved by $c$ to within $5\times10^{-10}$ eV. The total energy without the nuclear counterpart rose by 112.63 eV, which is $90\times1.2514$ eV. The bond terms did move:

| One Ti–Cl bond | $O$ | $I$ before (eV) | $I$ after (eV) |
|---|---|---|---|
| All electrons | 0.676 | −6.956 | −6.110 |
| Valence | 0.647 | −4.836 | −4.027 |

"Valence" means the 16 highest occupied orbitals. Their predicted change is $1.2514\times0.6469=0.810$ eV, and this is the change found. It is 17% of the original valence value, with nothing altered in the molecule.

The bond values belong to this basis and are not converged. In another set, def2-TZVP without its f functions, $Q$ and $c$ grow by only 1%, but the valence ICOHP is about $-1.7$ eV and its overlap population about 0.50. The shift is then about 0.64 eV, or 38% of the value. This set has more functions in total but lacks the f function on Ti that def2-SVP contains, so the comparison shows how sensitive the bond values are, not what their converged limit is. In the full def2-TZVP set, f functions included, $c$ is 1.267 eV, the valence ICOHP is about $-2.6$ eV, its overlap population about 0.54, and the shift about 0.69 eV, or 26% of the value.

The populations show where the $90c$ goes. The net populations are 20.168 on Ti and 16.789 on each Cl. The overlap populations are 0.676 for each of four Ti–Cl pairs and $-0.005$ for each of six Cl–Cl pairs:

$$20.168+4(16.789)+4(0.676)+6(-0.005)=90.0 .$$

Most of the shift goes to the atoms. The four bonds together take $4\times0.676\times1.251=3.4$ eV of the 112.6 eV. This is 3% of the total shift, but 12% of the original sum of the four all-electron bond terms, $4\times6.956=27.8$ eV in magnitude.

As a contrast, $c$ was added to the diagonal of $H$ only, and the matrix was diagonalized once. Then 0.024 of the 90 electrons left the originally occupied space. With $cS$ none do.

In a 15 Å cell the shift is 0.371 eV, and the valence ICOHP would be $-4.836+0.371\times0.647=-4.596$ eV. Against $-4.027$ eV in the 10 Å cell, the same bond with the same density seems stronger by 0.57 eV. That difference is produced by the averaging convention.

## The sign is not safe either

The valence ICOHP vanishes when the zero of energy is placed at $I/O=-4.8363/0.6469=-7.48$ eV relative to vacuum. The highest occupied level (HOMO) lies at $-8.08$ eV, below this point. With the HOMO as zero the ICOHP is therefore positive, $+0.39$ eV, and a reading by sign would call the bond antibonding. The lowest empty level (LUMO) lies 3.589 eV higher. With it as zero the value is $0.390-3.589\times0.647=-1.93$ eV. The molecule and its density are the same in both cases, so in this basis the sign alone says nothing about whether the bond holds the molecule together. Another basis set changes both $I$ and $O$, and with them the energy $I/O$ at which the sign turns, so a sign that stays the same across the gap in one basis is no proof either. In full def2-TZVP the HOMO moves to $-8.26$ eV and the gap to 3.67 eV, the sign turns at about $-4.8$ eV, and the HOMO- and LUMO-referenced values are about $+1.9$ and $-0.1$ eV. Without the f functions the value stays positive across the whole gap, from about $+2.5$ to $+0.7$ eV.

## Cures and their price

**Tie the zero to a level.** Replace $H$ by $H-E_{\rm ref}S$, where $E_{\rm ref}$ is a level of the same calculation. A shift then cancels:

$$I_{AB}+cO_{AB}-(E_{\rm ref}+c)O_{AB}=I_{AB}-E_{\rm ref}O_{AB}.$$

For TiCl$_4$ the HOMO-referenced value is 0.3896 eV before and after the shift. The price is a choice. In a metal the Fermi level is a definite reference. In a gapped system, moving the reference from HOMO to LUMO changes the result by $-E_{\rm gap}O_{AB}$, here $-2.3$ eV.

**Use an orthonormal basis.** Choose $X$ with $X^\dagger SX=\mathbf 1$. The transformed Hamiltonian is

$$X^\dagger(H+cS)X=X^\dagger HX+c\mathbf 1 .$$

Its off-diagonal elements do not contain $c$. The transformed density matrix $X^{-1}P(X^{-1})^\dagger$ does not contain it either, because neither $P$ nor $S$ does. Every bond term between different atoms is then invariant, and the shift falls wholly on the atoms.

Two equal orbitals show what orthogonalization does. Let their energy be $\varepsilon$, their coupling $h$ and their overlap $s$. The levels are $(\varepsilon+h)/(1+s)$ and $(\varepsilon-h)/(1-s)$. Symmetric (Löwdin) orthogonalization, $X=S^{-1/2}$, keeps the two functions equivalent, so the new coupling is half the difference of these levels:

$$\tilde h=\frac12\left[\frac{\varepsilon+h}{1+s}-\frac{\varepsilon-h}{1-s}\right]=\frac{(\varepsilon+h)(1-s)-(\varepsilon-h)(1+s)}{2(1-s^2)}=\frac{h-\varepsilon s}{1-s^2}.$$

Under the shift $h\to h+cs$ and $\varepsilon\to\varepsilon+c$, so the numerator becomes $h+cs-(\varepsilon+c)s=h-\varepsilon s$. The energy of the shared charge has been subtracted.

With two electrons in the symmetric level, $P_{12}=1/(1+s)$. The original bond term is $2h/(1+s)$, with overlap population $2s/(1+s)$. The orthogonalized term is $2\tilde h$, since the transformed $P_{12}$ is 1. For $s\to0$ both become $2h$ and the dependence on the zero disappears.

With four electrons both levels are full and $P=2S^{-1}$, so $P_{12}=-2s/(1-s^2)$. The original bond term is $-4sh/(1-s^2)$ and still depends on the zero. The orthogonalized one vanishes, because the transformed density matrix is $2\cdot\mathbf 1$. The closed-shell repulsion has not gone away: it now sits in the on-site energies $(\varepsilon-hs)/(1-s^2)$. An orthogonalized ICOHP is thus invariant, but it is still one particular division of the energy.

The numbers for TiCl$_4$ confirm this. The Löwdin valence value is $-31.6$ eV with and without the shift. Gram–Schmidt orthogonalization, taken in the order Ti and then the Cl atoms, gives $-24.3$ eV for the bond to the first Cl, also unchanged by the shift. Because it treats the atoms in sequence, it gives the four equal bonds different values, and the bond to the last Cl has only $-20.6$ eV. In the minimal STO-3G basis the Löwdin value is $-20.5$ eV. Invariance under the shift does not bring invariance under the choice of basis, and here the basis matters far more than the shift. The untransformed valence value is not steady either. Referred to vacuum, it is $-5.1$ eV in STO-3G and $-4.8$ eV in def2-SVP, but $-1.7$ eV in def2-TZVP without f functions.

## The model beside the real precursor

TiCl$_4$ vapour is used to grow titanium oxide and nitride films; a source near room temperature is assumed here. The bond length used is a rough typical value. A 10 Å cell is small for an isolated molecule, so the 1.25 eV shift is at the large end for this molecule. At 300 K the factor $\exp(-E_{\rm gap}/2k_BT)$ is about $10^{-30}$ with the computed gap, so fixed occupations are justified. The potential of the 26 nearest periodic images differs by 0.4 meV between the Ti and Cl nuclei, and by about 2 meV between points sampled 3 to 4 Å from the centre. Against a shift of 1.25 eV, the uniform approximation is good. PBE levels are not ionization energies. The HOMO lies at $-8.1$ eV, while removing half an electron from it, a common estimate of the ionization energy, gives about 10.9 eV with the same functional. Lowering all levels by a common 3 eV would change the vacuum-referenced valence ICOHP by $-1.9$ eV. The assumption that a reactor breaks is isolation: on a growing surface the potential varies across the molecule and the density responds. That change is chemical, it is not described by $cO_{AB}$, and its size was not computed here.

## What to report

- State the energy zero and the basis set with every ICOHP from a nonorthogonal basis, and give $O_{AB}$ beside it. A reader can then convert to another zero with $I_{AB}+cO_{AB}$.
- When comparing cells, slabs or compounds, first bring them to a common physical reference. Equal averaging conventions do not ensure one, as the two cell sizes show.
- If an orthonormal basis is used, keep the basis set and the orthogonalization the same throughout the comparison, and name both.
- Before interpreting a ranking or a sign, move the zero across the range that could be defended, such as the gap. A conclusion that changes on the way belongs to the convention. One that survives should still be tested in a second basis set.

The main values for def2-SVP, STO-3G and the chain are in the numerical output below.

## Table of computed values

```
TiCl4, PBE/def2-SVP, all-electron; bond = one Ti-Cl
Ti-Cl length: 2.17 angstrom
electrons: 90
basis functions: 103
electron minus nuclear second moment: 41.494 angstrom^2
cell edge: 10.0 angstrom
shift c, 10 angstrom cell: 1.2514 eV
same shift from Fourier check: 1.2511 eV
shift c, 15 angstrom cell: 0.3708 eV
max error of quadrature matrix vs S: 4.2e-06
largest off-diagonal overlap: 0.846
integrated |density change|: 3.6e-10 electrons
max error of uniform level shift: 4.7e-10 eV
electronic total energy change: 112.6269 eV
c times N: 112.6269 eV
HOMO before: -8.0789 eV
HOMO after: -6.8275 eV
HOMO-LUMO gap: 3.5888 eV
ICOHP all electrons before: -6.9563 eV
ICOHP all electrons after: -6.1098 eV
overlap population all electrons: 0.6764
ICOHP valence before: -4.8363 eV
ICOHP valence after: -4.0268 eV
ICOHP valence change: 0.8095 eV
overlap population valence: 0.6469
c times valence overlap population: 0.8095 eV
Cl-Cl ICOHP all electrons before: 0.0903 eV
Cl-Cl ICOHP all electrons after: 0.0839 eV
Cl-Cl overlap population: -0.0051
net population Ti: 20.1680
net population each Cl: 16.7893
sum of all populations: 90.0000
electrons leaving old space, H + c*1: 2.37e-02
valence ICOHP, HOMO as zero, before: 0.3896 eV
valence ICOHP, HOMO as zero, after: 0.3896 eV
valence ICOHP, LUMO as zero: -1.9318 eV
valence ICOHP, Lowdin basis, before: -31.5819 eV
valence ICOHP, Lowdin basis, after: -31.5819 eV
valence ICOHP, Gram-Schmidt, before: -24.2582 eV
valence ICOHP, Gram-Schmidt, after: -24.2582 eV
STO-3G valence ICOHP: -5.0729 eV
STO-3G valence overlap population: 0.5898
STO-3G valence ICOHP, Lowdin basis: -20.5154 eV
image potential, Cl minus Ti site: 0.37 meV
source temperature: 300 K
thermal factor exp(-gap/2kT): 7.2e-31
chain site energies M, L: -5.0, -12.0 eV
chain couplings short, long: -3.0, -2.0 eV
chain overlaps short, long: 0.2, 0.12
chain shift: 4.0 eV
chain short-bond ICOHP before: -0.8920 eV
chain short-bond ICOHP after: -0.6542 eV
chain short-bond overlap population: 0.0595
chain band energy per cell before: -24.1756 eV
chain band energy per cell after: -16.1756 eV
```
